# Frequency-Dependent Output Conductance of a Self-Heated Transistor: a numerical check

```python
"""
Small-signal output admittance of a self-heated transistor at fixed gate voltage.

Result under test:
    Y = (g + gT*I*Z) / (1 - gT*V*Z)
I, V : operating drain current and voltage;  Z : thermal impedance (K/W)
g    : dI/dV at fixed temperature;           gT : dI/dT at fixed voltage
The static value is negative when -gT*R*I > g, where R = Z at zero frequency.
Time dependence is exp(i*omega*t).  The formula is compared with time
integration and with steady solutions of the full nonlinear equations.
Device model: I = (beta/2) (T/T0)^(-m) U^2 (1 + lambda V), U = U0 + k (T - T0).
All internal quantities are in SI units.
"""
import cmath
import math
from types import SimpleNamespace
from scipy.optimize import brentq

T_AMBIENT = 300.0
BETA = 4e-3
OVERDRIVE_0 = 1.0
THRESHOLD_COEFF = 1e-3
LAMBDA = 0.05
MOBILITY_EXPONENT = 1.5
V_DRAIN = 2.0
R_THERMAL = 2e4
TAU = 1e-6
C_THERMAL = TAU / R_THERMAL


def drain_current(voltage, rise, exponent, overdrive_0=OVERDRIVE_0):
    mobility_factor = ((T_AMBIENT + rise) / T_AMBIENT) ** (-exponent)
    overdrive = overdrive_0 + THRESHOLD_COEFF * rise
    return 0.5 * BETA * mobility_factor * overdrive**2 * (1 + LAMBDA * voltage)


def steady_rise(voltage, exponent):
    def imbalance(rise):
        return R_THERMAL * voltage * drain_current(voltage, rise, exponent) - rise
    return brentq(imbalance, 0.0, 1000.0, xtol=1e-12, rtol=1e-14)


def static_slope(exponent, dv=1e-3):
    """Slope of the self-consistent steady current, by central difference."""
    currents = [drain_current(v, steady_rise(v, exponent), exponent)
                for v in (V_DRAIN - dv, V_DRAIN + dv)]
    return (currents[1] - currents[0]) / (2 * dv)


def linearised(exponent):
    """Operating point and the derived small-signal quantities."""
    p = SimpleNamespace(m=exponent)
    p.rise = steady_rise(V_DRAIN, exponent)
    p.temp = T_AMBIENT + p.rise
    p.overdrive = OVERDRIVE_0 + THRESHOLD_COEFF * p.rise
    p.current = drain_current(V_DRAIN, p.rise, exponent)
    p.g_iso = LAMBDA * p.current / (1 + LAMBDA * V_DRAIN)
    p.gt_mobility = -exponent * p.current / p.temp
    p.gt_threshold = 2 * THRESHOLD_COEFF * p.current / p.overdrive
    p.gt = p.gt_mobility + p.gt_threshold
    p.a = -p.gt * R_THERMAL * V_DRAIN
    p.s = p.g_iso * V_DRAIN / p.current
    p.g_dc = p.current / V_DRAIN * (p.s - p.a) / (1 + p.a)
    p.tau_eff = TAU / (1 + p.a)
    return p


def admittance_general(p, z):
    return (p.g_iso + p.gt * p.current * z) / (1 - p.gt * V_DRAIN * z)


def admittance_one_pole(p, freq):
    return p.g_iso + (p.g_dc - p.g_iso) / (1 + 2j * math.pi * freq * p.tau_eff)


def ladder_impedance(freq, resistances, capacities):
    z = 0.0
    for r, c in reversed(list(zip(resistances, capacities))):
        z = 1 / (2j * math.pi * freq * c + 1 / (r + z))
    return z


def rk4_step(rhs, t, y, h):
    k1 = rhs(t, y)
    k2 = rhs(t + h / 2, [u + h / 2 * d for u, d in zip(y, k1)])
    k3 = rhs(t + h / 2, [u + h / 2 * d for u, d in zip(y, k2)])
    k4 = rhs(t + h, [u + h * d for u, d in zip(y, k3)])
    return [u + h / 6 * (d1 + 2 * d2 + 2 * d3 + d4)
            for u, d1, d2, d3, d4 in zip(y, k1, k2, k3, k4)]


def heat_equations(voltage_of_time, exponent, resistances, capacities):
    def rhs(t, rises):
        voltage = voltage_of_time(t)
        inflow = voltage * drain_current(voltage, rises[0], exponent)
        rates = []
        for j, (r, c) in enumerate(zip(resistances, capacities)):
            next_rise = rises[j + 1] if j + 1 < len(rises) else 0.0
            outflow = (rises[j] - next_rise) / r
            rates.append((inflow - outflow) / c)
            inflow = outflow
        return rates
    return rhs


def simulated_admittance(p, freq, resistances, capacities, settle, dv=1e-3):
    """Drive the nonlinear device with a small cosine; extract the current phasor."""
    omega = 2 * math.pi * freq

    def voltage(t):
        return V_DRAIN + dv * math.cos(omega * t)

    rhs = heat_equations(voltage, p.m, resistances, capacities)
    steps = max(200, math.ceil(1 / (freq * 1e-8)))
    h = 1 / (freq * steps)
    periods = math.ceil(settle * freq) + 1
    power = p.current * V_DRAIN
    rises = [power * sum(resistances[j:]) for j in range(len(resistances))]
    phasor = 0.0
    for n in range(periods * steps):
        t = n * h
        if n >= (periods - 1) * steps:
            phasor += (drain_current(voltage(t), rises[0], p.m)
                       * cmath.exp(-1j * omega * t))
        rises = rk4_step(rhs, t, rises, h)
    return 2 * phasor / (steps * dv)


def simulated_growth(p, load):
    """Growth rate of a small temperature error with a load conductance."""
    def rhs(t, deviation):
        rise = p.rise + deviation[0]
        prefactor = drain_current(0.0, rise, p.m)
        voltage = ((p.current + load * V_DRAIN - prefactor)
                   / (prefactor * LAMBDA + load))
        power = voltage * drain_current(voltage, rise, p.m)
        return [(power - rise / R_THERMAL) / C_THERMAL]

    start, steps = 1e-4, 400
    deviation = [start]
    for n in range(steps):
        deviation = rk4_step(rhs, 0.0, deviation, TAU / steps)
    return math.log(deviation[0] / start) / TAU


def predicted_growth(p, load):
    return -(p.g_dc + load) / ((p.g_iso + load) * p.tau_eff)


main = linearised(MOBILITY_EXPONENT)
weak = linearised(1.0)

# Temperature derivative and its cancellation, by differences of the current law.
dt = 1e-2
gt_numeric = (drain_current(V_DRAIN, main.rise + dt, main.m)
              - drain_current(V_DRAIN, main.rise - dt, main.m)) / (2 * dt)
assert abs(gt_numeric / main.gt - 1) < 1e-6
u_cancel = 2 * THRESHOLD_COEFF * main.temp / main.m
u0_cancel = u_cancel - THRESHOLD_COEFF * main.rise
i_plus = drain_current(V_DRAIN, main.rise + dt, main.m, u0_cancel)
i_minus = drain_current(V_DRAIN, main.rise - dt, main.m, u0_cancel)
i_mid = drain_current(V_DRAIN, main.rise, main.m, u0_cancel)
assert abs((i_plus - i_minus) / (2 * dt * i_mid)) < 1e-6 * main.m / main.temp

# Static conductance, its sign, and the lower bound set by constant power.
for point in (main, weak):
    assert abs(static_slope(point.m) - point.g_dc) < 1e-5 * point.g_iso
assert static_slope(main.m) < 0 < static_slope(weak.m)
bound_ratios = []
for exponent in (3.0, 10.0, 30.0):
    point = linearised(exponent)
    slope = static_slope(exponent)
    assert point.gt < 0 and abs(slope - point.g_dc) < 1e-4 * point.g_iso
    bound_ratios.append(slope * V_DRAIN / point.current)
assert 0 > bound_ratios[0] > bound_ratios[1] > bound_ratios[2] > -1

# Critical exponent from the steady curve, then compared with the criterion.
m_critical = brentq(static_slope, 0.5, 3.0, xtol=1e-10)
crit = linearised(m_critical)
m_formula = crit.temp * (crit.s / crit.rise
                         + 2 * THRESHOLD_COEFF / crit.overdrive)
assert abs(m_critical - m_formula) < 1e-4

# Frequency response with one thermal pole.
f_zero = math.sqrt(-main.g_dc / main.g_iso) / (2 * math.pi * main.tau_eff)
f_peak = 1 / (2 * math.pi * main.tau_eff)
spectrum = []
for frequency in (0.25 * f_zero, f_zero, f_peak, 4 * f_zero, 20 * f_zero):
    y_sim = simulated_admittance(main, frequency, [R_THERMAL], [C_THERMAL], 15 * TAU)
    y_formula = admittance_one_pole(main, frequency)
    assert abs(y_sim - y_formula) < 1e-4 * main.g_iso
    spectrum.append((frequency, y_sim))
assert spectrum[0][1].real < 0 < spectrum[3][1].real
assert abs(spectrum[1][1].real) < 1e-4 * main.g_iso
assert abs(spectrum[2][1].imag - (main.g_iso - main.g_dc) / 2) < 1e-4 * main.g_iso
assert spectrum[2][1].imag > max(spectrum[k][1].imag for k in (0, 1, 3, 4))

# General thermal impedance: a two-stage ladder, moderate and extreme feedback.
ladder_r = [0.6 * R_THERMAL, 0.4 * R_THERMAL]
ladder_c = [2e-11, 3e-10]
ladder_results = []
for point in (main, linearised(10.0)):
    for frequency in (5e4, 3e5, 1e6):
        y_sim = simulated_admittance(point, frequency, ladder_r, ladder_c, 4e-5)
        z = ladder_impedance(frequency, ladder_r, ladder_c)
        assert abs(y_sim - admittance_general(point, z)) < 1e-4 * point.g_iso
        assert y_sim.real > -point.current / V_DRAIN
        if point is main:
            ladder_results.append((frequency, y_sim))

# Current after a small voltage step.
dv_step, n_steps = 1e-4, 400
step_rhs = heat_equations(lambda t: V_DRAIN + dv_step, main.m,
                          [R_THERMAL], [C_THERMAL])
state = [main.rise]
step_ratios = []
for n in range(10 * n_steps + 1):
    if n in (0, n_steps, 10 * n_steps):
        change = drain_current(V_DRAIN + dv_step, state[0], main.m) - main.current
        decay = math.exp(-n / n_steps)
        expected = main.g_dc + (main.g_iso - main.g_dc) * decay
        assert abs(change / dv_step - expected) < 1e-4 * main.g_iso
        step_ratios.append(change / dv_step)
    state = rk4_step(step_rhs, 0.0, state, main.tau_eff / n_steps)

# Stability with a current source and with two resistive loads.
loads = (0.0, -0.5 * main.g_dc, -2 * main.g_dc)
growth = [simulated_growth(main, load) for load in loads]
for load, rate in zip(loads, growth):
    assert abs(rate - predicted_growth(main, load)) < 1e-4 / TAU
assert growth[0] > 0 and growth[1] > 0 and growth[2] < 0
growth_weak = simulated_growth(weak, 0.0)
assert growth_weak < 0
assert abs(growth_weak - predicted_growth(weak, 0.0)) < 1e-4 / TAU

print(f"ambient temperature T0 = {T_AMBIENT:.0f} K")
print(f"gain factor beta = {BETA*1e3:.1f} mA/V^2")
print(f"overdrive at T0, U0 = {OVERDRIVE_0:.2f} V")
print(f"threshold coefficient k = {THRESHOLD_COEFF*1e3:.1f} mV/K")
print(f"isothermal slope parameter lambda = {LAMBDA:.2f} 1/V")
print(f"mobility exponent m = {MOBILITY_EXPONENT:.2f}")
print(f"drain voltage V = {V_DRAIN:.1f} V")
print(f"thermal resistance R = {R_THERMAL:.0f} K/W")
print(f"thermal time tau = {TAU*1e6:.2f} us")
print(f"heat capacity C = {C_THERMAL*1e12:.1f} pJ/K")
print(f"current without heating = {drain_current(V_DRAIN, 0, main.m)*1e3:.4f} mA")
print(f"current with heating I = {main.current*1e3:.4f} mA")
print(f"power P = {main.current*V_DRAIN*1e3:.4f} mW")
print(f"temperature rise = {main.rise:.3f} K")
print(f"channel temperature T = {main.temp:.3f} K")
print(f"hot overdrive U = {main.overdrive:.4f} V")
print(f"mobility part of gT = {main.gt_mobility*1e6:.4f} uA/K")
print(f"threshold part of gT = {main.gt_threshold*1e6:.4f} uA/K")
print(f"total gT = {main.gt*1e6:.4f} uA/K")
print(f"overdrive where gT vanishes at this T = {u_cancel:.4f} V")
print(f"thermal feedback a = {main.a:.5f} (no unit)")
print(f"isothermal log slope s = {main.s:.5f} (no unit)")
print(f"isothermal conductance g = {main.g_iso*1e3:.5f} mS")
print(f"static conductance, formula = {main.g_dc*1e3:.5f} mS")
print(f"static conductance, steady curve = {static_slope(main.m)*1e3:.5f} mS")
print(f"constant-power bound -I/V = {-main.current/V_DRAIN*1e3:.5f} mS")
print(f"effective thermal time = {main.tau_eff*1e6:.4f} us")
print(f"sign-change frequency = {f_zero/1e3:.2f} kHz")
print(f"susceptance-peak frequency = {f_peak/1e3:.2f} kHz")
for frequency, y in spectrum:
    print(f"one pole, {frequency/1e3:.2f} kHz: Re Y, Im Y = "
          f"{y.real*1e3:.5f}, {y.imag*1e3:.5f} mS")
for frequency, y in ladder_results:
    print(f"two-stage ladder, {frequency/1e3:.0f} kHz: Re Y, Im Y = "
          f"{y.real*1e3:.5f}, {y.imag*1e3:.5f} mS")
for name, value in zip(("0", "1", "10"), step_ratios):
    print(f"step response i/v after {name} effective times = {value*1e3:.5f} mS")
print(f"critical mobility exponent = {m_critical:.4f}")
print(f"temperature rise at critical exponent = {crit.rise:.3f} K")
print(f"m = 1: temperature rise = {weak.rise:.3f} K")
print(f"m = 1: gT = {weak.gt*1e6:.4f} uA/K")
print(f"m = 1: a, s = {weak.a:.5f}, {weak.s:.5f} (no unit)")
print(f"m = 1: static conductance = {weak.g_dc*1e3:.5f} mS")
print("static slope / (I/V) for m = 3, 10, 30: "
      + ", ".join(f"{ratio:.4f}" for ratio in bound_ratios))
print(f"largest stabilising load resistance = {-1/main.g_dc/1e3:.3f} kOhm")
for load, rate in zip(loads, growth):
    print(f"load {load*1e3:.5f} mS: growth rate = {rate*1e-6:.4f} 1/us")
print(f"m = 1, current source: growth rate = {growth_weak*1e-6:.4f} 1/us")
print("all good")
```

It prints:

```
ambient temperature T0 = 300 K
gain factor beta = 4.0 mA/V^2
overdrive at T0, U0 = 1.00 V
threshold coefficient k = 1.0 mV/K
isothermal slope parameter lambda = 0.05 1/V
mobility exponent m = 1.50
drain voltage V = 2.0 V
thermal resistance R = 20000 K/W
thermal time tau = 1.00 us
heat capacity C = 50.0 pJ/K
current without heating = 2.2000 mA
current with heating I = 1.8267 mA
power P = 3.6535 mW
temperature rise = 73.069 K
channel temperature T = 373.069 K
hot overdrive U = 1.0731 V
mobility part of gT = -7.3448 uA/K
threshold part of gT = 3.4047 uA/K
total gT = -3.9401 uA/K
overdrive where gT vanishes at this T = 0.4974 V
thermal feedback a = 0.15760 (no unit)
isothermal log slope s = 0.09091 (no unit)
isothermal conductance g = 0.08303 mS
static conductance, formula = -0.05262 mS
static conductance, steady curve = -0.05262 mS
constant-power bound -I/V = -0.91337 mS
effective thermal time = 0.8639 us
sign-change frequency = 146.67 kHz
susceptance-peak frequency = 184.24 kHz
one pole, 36.67 kHz: Re Y, Im Y = -0.04745, 0.02597 mS
one pole, 146.67 kHz: Re Y, Im Y = -0.00000, 0.06610 mS
one pole, 184.24 kHz: Re Y, Im Y = 0.01521, 0.06783 mS
one pole, 586.68 kHz: Re Y, Im Y = 0.07086, 0.03878 mS
one pole, 2933.38 kHz: Re Y, Im Y = 0.08250, 0.00849 mS
two-stage ladder, 50 kHz: Re Y, Im Y = -0.03059, 0.03362 mS
two-stage ladder, 300 kHz: Re Y, Im Y = 0.01428, 0.03823 mS
two-stage ladder, 1000 kHz: Re Y, Im Y = 0.05447, 0.04067 mS
step response i/v after 0 effective times = 0.08303 mS
step response i/v after 1 effective times = -0.00272 mS
step response i/v after 10 effective times = -0.05261 mS
critical mobility exponent = 1.1401
temperature rise at critical exponent = 78.527 K
m = 1: temperature rise = 80.973 K
m = 1: gT = -1.5682 uA/K
m = 1: a, s = 0.06273, 0.09091 (no unit)
m = 1: static conductance = 0.02684 mS
static slope / (I/V) for m = 3, 10, 30: -0.2073, -0.4342, -0.5787
largest stabilising load resistance = 19.003 kOhm
load 0.00000 mS: growth rate = 0.7336 1/us
load 0.02631 mS: growth rate = 0.2785 1/us
load 0.10524 mS: growth rate = -0.3235 1/us
m = 1, current source: growth rate = -0.3100 1/us
all good
```
